\section*{Conduction-band nonparabolicity from the two-band k.p model}

\section*{Problem}

Near a nondegenerate minimum, and along a fixed direction, a conduction band is a parabola, $E=\hbar^2k^2/(2m)$. When its curvature comes mainly from the coupling to a valence band below it, the band bends below the parabola further up, as derived here. One way to describe this is the relation
\begin{equation}
E(1+\alpha E)=\gamma,\qquad \gamma\equiv\frac{\hbar^2k^2}{2m},
\label{usual}
\end{equation}
where $E$ is measured upward from the band edge, $m$ is the effective mass at the edge, and $\alpha$, an inverse energy, is the nonparabolicity coefficient. The problem is to find $\alpha$ from the simplest model that contains the effect.

Consider a crystal with a conduction-edge state $c$ and a valence-edge state $v$ at the same point of the Brillouin zone. Both states are nondegenerate and both bands have an extremum there. The gap is $E_g>0$. The wavevector $k$ is measured from this point along a fixed direction $x$. Spin and all other bands are left out. The free-electron mass is $m_0$.

\begin{enumerate}
\item[(a)] Derive the $2\times2$ matrix that determines $E(k)$.
\item[(b)] Find the edge mass $m$ in terms of $E_g$ and the momentum matrix element between the two states.
\item[(c)] Eliminate the matrix element and find $\alpha$ in terms of $m/m_0$ and $E_g$.
\item[(d)] Is equation (\ref{usual}) exact in this model?
\item[(e)] Evaluate $\alpha$ for parameters representative of GaAs, whose room-temperature gap is about $1.4$ eV. For definiteness take the inputs $m=0.067\,m_0$ and $E_g=1.42$ eV. Compare the energies of the different expressions at $\gamma=0.1$ eV and $\gamma=0.3$ eV.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Write the wave function as $e^{ikx}$ times a combination of the two edge states. What does the momentum operator do when it is moved past $e^{ikx}$?
\item The slope of a band is proportional to the expectation value of the momentum. What does this say about the diagonal momentum elements at an extremum?
\item The kinetic term $\hbar^2k^2/(2m_0)$ appears equally in both diagonal entries. Subtract it from the energy before solving the determinant.
\item Split $\gamma$ into a free-electron part and a part caused by the coupling of the bands. Which of the two can produce a term in $\gamma^2$?
\item For part (d), compare the terms in $\gamma^3$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The two-band matrix}

The one-electron Hamiltonian is $H=\hat{\mathbf p}^2/(2m_0)+V(\mathbf r)$ with a periodic, local potential $V$. Let $\phi_c$ and $\phi_v$ be the orthonormal Bloch functions at the band edges. With the zero of energy at the conduction edge,
\begin{equation}
H\phi_c=0,\qquad H\phi_v=-E_g\phi_v .
\end{equation}
For a state displaced by $k$ we take
\begin{equation}
\psi=e^{ikx}(a\,\phi_c+b\,\phi_v).
\end{equation}
The factor $e^{ikx}$ supplies the change of wavevector. Keeping two functions in the bracket is the two-band approximation; the complete set of Bloch functions at the edge point would make the expansion exact.

For any function $f$, the product rule gives $\hat p_x e^{ikx}f=e^{ikx}(\hat p_x+\hbar k)f$. Applying this twice and dividing by $2m_0$, we find
\begin{equation}
H e^{ikx}f=e^{ikx}\left(H+\frac{\hbar k}{m_0}\hat p_x+\frac{\hbar^2k^2}{2m_0}\right)f .
\label{shift}
\end{equation}
The potential is local, so it passes through $e^{ikx}$ unchanged.

We now project $H\psi=E\psi$ on $e^{ikx}\phi_c$ and $e^{ikx}\phi_v$. This requires the matrix elements of $\hat p_x$. The diagonal ones follow from the slope of the bands. The bracket in (\ref{shift}) is a Hamiltonian that depends on the parameter $k$, and the derivative of a nondegenerate eigenvalue is the expectation value of the derivative of the Hamiltonian:
\begin{equation}
\left.\frac{dE_n}{dk}\right|_{k=0}=\frac{\hbar}{m_0}\langle\phi_n|\hat p_x|\phi_n\rangle .
\end{equation}
At an extremum the left side is zero, so both diagonal elements vanish. The off-diagonal element may be complex, $\langle\phi_c|\hat p_x|\phi_v\rangle=p\,e^{i\theta}$ with $p\ge0$. Replacing $\phi_c$ by $e^{i\theta}\phi_c$ multiplies it by $e^{-i\theta}$ and leaves $p$. The equations for $a$ and $b$ are then
\begin{equation}
\begin{pmatrix}
\dfrac{\hbar^2k^2}{2m_0} & \dfrac{\hbar k p}{m_0}\\[2mm]
\dfrac{\hbar k p}{m_0} & -E_g+\dfrac{\hbar^2k^2}{2m_0}
\end{pmatrix}
\begin{pmatrix}a\\ b\end{pmatrix}
=E\begin{pmatrix}a\\ b\end{pmatrix}.
\label{matrix}
\end{equation}

\subsection*{(b) The edge mass}

Define the shifted energy and the coupling
\begin{equation}
E'=E-\frac{\hbar^2k^2}{2m_0},\qquad W=\frac{\hbar kp}{m_0}.
\end{equation}
A nonzero solution of (\ref{matrix}) requires a vanishing determinant:
\begin{equation}
(-E')(-E_g-E')-W^2=0
\quad\Longrightarrow\quad
E'(E'+E_g)=W^2 .
\label{secular}
\end{equation}
This quadratic equation has the roots $E'=-E_g/2\pm\sqrt{E_g^2/4+W^2}$. The conduction band is the root that vanishes at $k=0$, which has the plus sign:
\begin{equation}
E'=\frac{E_g}{2}\left[\sqrt{1+\frac{4W^2}{E_g^2}}-1\right].
\label{root}
\end{equation}

For small $k$ we use
\begin{equation}
\sqrt{1+x}=1+\frac{x}{2}-\frac{x^2}{8}+\frac{x^3}{16}+O(x^4).
\end{equation}
Squaring the right side confirms the coefficients: the terms in $x^2$ are $\frac14-\frac14=0$ and those in $x^3$ are $\frac18-\frac18=0$. With $x=4W^2/E_g^2$,
\begin{equation}
E'=\frac{W^2}{E_g}-\frac{W^4}{E_g^3}+\frac{2W^6}{E_g^5}+O(W^8).
\label{series}
\end{equation}
The first term is of order $k^2$. Together with the free-electron term it must equal the parabola that defines $m$:
\begin{equation}
\frac{\hbar^2k^2}{2m}=\frac{\hbar^2k^2}{2m_0}+\frac{\hbar^2k^2p^2}{m_0^2E_g}.
\label{parabola}
\end{equation}
Multiplication by $2/(\hbar^2k^2)$ gives
\begin{equation}
\frac1m=\frac1{m_0}+\frac{2p^2}{m_0^2E_g}.
\label{mass}
\end{equation}
The valence state lies below the conduction state and pushes it upward as soon as $k$ couples them. The band therefore curves more strongly than for a free electron, and $m<m_0$ whenever $p\neq0$.

\subsection*{(c) The nonparabolicity}

Let $\mu=m/m_0$. The free-electron term is a fraction $\mu$ of the parabolic energy:
\begin{equation}
\frac{\hbar^2k^2}{2m_0}=\frac{m}{m_0}\,\frac{\hbar^2k^2}{2m}=\mu\gamma .
\end{equation}
Equation (\ref{parabola}) then reads $\gamma=\mu\gamma+W^2/E_g$, so that
\begin{equation}
W^2=E_g(1-\mu)\gamma .
\label{coupling}
\end{equation}
The matrix element has been replaced by the mass. Inserting (\ref{coupling}) in (\ref{root}) and restoring the free-electron term gives the conduction band of the model for any $k$:
\begin{equation}
E=\mu\gamma+\frac{E_g}{2}\left[\sqrt{1+\frac{4(1-\mu)\gamma}{E_g}}-1\right].
\label{full}
\end{equation}
For the expansion we put (\ref{coupling}) into (\ref{series}):
\begin{align}
E&=\mu\gamma+(1-\mu)\gamma-\frac{(1-\mu)^2\gamma^2}{E_g}
+\frac{2(1-\mu)^3\gamma^3}{E_g^2}+O(\gamma^4)\nonumber\\
&=\gamma-\frac{(1-\mu)^2}{E_g}\gamma^2
+\frac{2(1-\mu)^3}{E_g^2}\gamma^3+O(\gamma^4).
\label{modelseries}
\end{align}

Relation (\ref{usual}) must be expanded in the same way. Write it as $E=\gamma-\alpha E^2$ and try $E=\gamma+a_2\gamma^2+a_3\gamma^3+\dots$. Then $E^2=\gamma^2+2a_2\gamma^3+\dots$, and equating powers gives $a_2=-\alpha$ and $a_3=-2\alpha a_2=2\alpha^2$:
\begin{equation}
E=\gamma-\alpha\gamma^2+2\alpha^2\gamma^3+O(\gamma^4).
\label{usualseries}
\end{equation}
The terms in $\gamma^2$ of (\ref{modelseries}) and (\ref{usualseries}) agree if
\begin{equation}
\boxed{\;\alpha=\frac{1}{E_g}\left(1-\frac{m}{m_0}\right)^2\;}
\label{alpha}
\end{equation}

The origin of the bending is visible when (\ref{secular}) is written as $E'=W^2/(E'+E_g)$. The push from the valence band is the squared coupling divided by an energy separation, and this separation grows as the level rises. The push therefore increases more slowly than $k^2$. The free-electron part $\mu\gamma$ stays parabolic and does not bend. The bending is quadratic in the interband part $(1-\mu)\gamma$, which explains the square in (\ref{alpha}).

Two limits check the formula. If $p\to0$, then $m\to m_0$ and $\alpha\to0$: without coupling the band is the free-electron parabola. If $m\ll m_0$, then $\alpha\to1/E_g$.

The mass and the gap are not independent when $p$ is held fixed. With $E_p=2p^2/m_0$, equation (\ref{mass}) multiplied by $m_0$ becomes $1/\mu=1+E_p/E_g$. Hence $\mu=E_g/(E_g+E_p)$, $1-\mu=E_p/(E_g+E_p)$, and
\begin{equation}
\alpha=\frac{E_p^2}{E_g(E_g+E_p)^2}.
\end{equation}
At fixed $p$ the coefficient falls as $1/E_g$ for $E_g\ll E_p$ and as $1/E_g^3$ for $E_g\gg E_p$. Within this model, strong nonparabolicity belongs to narrow gaps.

\subsection*{(d) Is the usual relation exact?}

It is not. The coefficient $\alpha$ is already fixed by the second order. In third order the model has $2(1-\mu)^3/E_g^2$, while relation (\ref{usual}) has $2\alpha^2=2(1-\mu)^4/E_g^2$. The difference is
\begin{align}
E_{\rm model}-E_{\rm usual}
&=\frac{2(1-\mu)^3}{E_g^2}\bigl[1-(1-\mu)\bigr]\gamma^3+O(\gamma^4)\nonumber\\
&=\frac{2\mu(1-\mu)^3}{E_g^2}\gamma^3+O(\gamma^4).
\label{difference}
\end{align}
For $0<\mu<1$ this is positive, so at small $\gamma$ the model lies slightly above the usual relation. The factor $\mu$ shows that the mismatch comes from the free-electron term. Equation (\ref{alpha}) is thus a statement about the order $\gamma^2$, and (\ref{usual}) is a convenient continuation beyond it.

\subsection*{(e) Numbers for GaAs}

With the given inputs, $1-\mu=0.933$ and
\begin{equation}
\alpha=\frac{(0.933)^2}{1.42\ \mathrm{eV}}
=\frac{0.8705}{1.42\ \mathrm{eV}}=0.613\ \mathrm{eV}^{-1},
\end{equation}
or about $0.61\ \mathrm{eV}^{-1}$. In SI units this is $3.83\times10^{18}\ \mathrm{J}^{-1}$. Temperature enters through the empirical gap and mass; the model itself contains no lattice vibrations. The two inputs belong to different temperatures: $1.42$ eV is the room-temperature gap, while $0.067\,m_0$ is the low-temperature mass, the room-temperature mass being nearer $0.063\,m_0$. The low-temperature pair, $1.52$ eV and $0.067\,m_0$, gives $0.573\ \mathrm{eV}^{-1}$.

The second digit depends on the inputs. A gap of $1.40$ eV with the same mass gives $0.622\ \mathrm{eV}^{-1}$, and a mass of $0.063\,m_0$ with the original gap gives $0.618\ \mathrm{eV}^{-1}$.

The coupling implied by the mass follows from (\ref{mass}):
\begin{equation}
\frac{2p^2}{m_0}=E_g\left(\frac1\mu-1\right)
=1.42\ \mathrm{eV}\left(\frac1{0.067}-1\right)=19.77\ \mathrm{eV},
\end{equation}
which corresponds to $p=1.20\times10^{-24}\ \mathrm{kg\,m\,s^{-1}}$. This is an effective value, chosen so that two bands reproduce the whole mass.

At $\gamma=0.1$ eV the wavevector is $k=\sqrt{2m\gamma}/\hbar=4.19\times10^{8}\ \mathrm{m^{-1}}$. The full model (\ref{full}) gives
\begin{equation}
\frac{E}{\mathrm{eV}}=0.067\times0.1+\frac{1.42}{2}
\left[\sqrt{1+\frac{4\times0.933\times0.1}{1.42}}-1\right]=0.09456 .
\end{equation}
The positive root of (\ref{usual}) is
\begin{equation}
\frac{E}{\mathrm{eV}}=\frac{\sqrt{1+4\times0.6130\times0.1}-1}{2\times0.6130}=0.09452 ,
\end{equation}
and the series cut after $\gamma^2$ gives $0.1-0.6130\times0.1^2=0.0939$ in eV. The same expressions at $\gamma=0.3$ eV complete the comparison:

\begin{center}
\begin{tabular}{lcc}
\hline
Energy in eV & $\gamma=0.1$ eV & $\gamma=0.3$ eV\\
\hline
parabola & 0.1000 & 0.3000\\
full two-band model & 0.0946 & 0.2596\\
usual relation & 0.0945 & 0.2589\\
series to $\gamma^2$ & 0.0939 & 0.2448\\
\hline
\end{tabular}
\end{center}

The usual relation lies below the full model by $0.00004$ eV in the first case and $0.0007$ eV in the second. The truncated series is much less accurate at $\gamma=0.3$ eV. The third-order terms show why the usual relation does better at small $\gamma$: although $\alpha$ was fitted in second order, its cubic coefficient is $1-\mu=0.933$ times that of the model. The truncated series has no cubic term.

These digits compare expressions within one model; they are not the accuracy of the model for GaAs. The real crystal has several valence bands, spin-orbit splitting and remote bands. They contribute to the mass and to the bending in different proportions, so the measured mass does not fix the true $\alpha$ through (\ref{alpha}). The value $0.61\ \mathrm{eV}^{-1}$ is the two-band estimate. Including only the spin-orbit splitting of about $0.34$ eV in the valence bands, with the same gap and mass, lowers it to about $0.58\ \mathrm{eV}^{-1}$, and remote bands shift it further. The energy at $\gamma=0.3$ eV is also close to that of the L valleys, about $0.3$ eV above the edge, where one valley no longer describes the carriers.

\section*{Variation 1: no free-electron term}

\textbf{Question.} For $m\ll m_0$ the term $\hbar^2k^2/(2m_0)$ is a small part of $\gamma$. Suppose it is dropped from both diagonal entries of (\ref{matrix}). What is $\alpha$ then, if $p$ is readjusted to give the same $m$?

\textbf{Solution.} Now $E'=E$, and (\ref{secular}) becomes $E(E+E_g)=W^2$. The parabola comes from the coupling alone, so $\gamma=W^2/E_g$. Dividing the determinant equation by $E_g$ gives
\begin{equation}
E\left(1+\frac{E}{E_g}\right)=\gamma .
\end{equation}
No expansion was made. In this reduced model relation (\ref{usual}) is exact for every $k$, with $\alpha=1/E_g$. For the GaAs inputs this is $1/(1.42\ \mathrm{eV})=0.704\ \mathrm{eV}^{-1}$, about 15 percent above the $0.613\ \mathrm{eV}^{-1}$ of the model with the free-electron term. The reduced model attributes the whole curvature to the interband coupling, which bends, and so overestimates the bending of the fuller model.

\section*{Variation 2: a lattice with more than two bands}

\textbf{Question.} An electron moves in the one-dimensional potential $V(x)=2U\cos Gx$ with $U>0$. Show that two plane waves at the zone edge reproduce the matrix (\ref{matrix}). When does (\ref{alpha}) survive the inclusion of the other plane waves?

\textbf{Solution.} At the zone edge the waves $|\pm\rangle\propto e^{\pm iGx/2}$ have the same kinetic energy. Since $V=U(e^{iGx}+e^{-iGx})$, the potential couples them with the element $U$. The combinations
\begin{equation}
|c\rangle=\frac{|+\rangle+|-\rangle}{\sqrt2},\qquad
|v\rangle=\frac{|+\rangle-|-\rangle}{\sqrt2}
\end{equation}
are shifted by $+U$ and $-U$, so $E_g=2U$. Because $\hat p|\pm\rangle=\pm(\hbar G/2)|\pm\rangle$, we have $\hat p|v\rangle=(\hbar G/2)|c\rangle$ and $\hat p|c\rangle=(\hbar G/2)|v\rangle$. The diagonal momentum elements vanish and $p=\hbar G/2$. This is the matrix (\ref{matrix}), and (\ref{alpha}) follows.

The next waves, $e^{\pm3iGx/2}$, have nine times the kinetic energy. In the unit $\varepsilon=\hbar^2(G/2)^2/m_0$ they lie at $9/2$ instead of $1/2$, a distance of $4\varepsilon$. The two-band picture should therefore need $E_g\ll4\varepsilon$. The numerical check tests this by diagonalizing the lattice with many plane waves and reading the gap, the mass and $\alpha$ from the full solution. The formula column uses the full gap and the full mass in (\ref{alpha}):

\begin{center}
\begin{tabular}{cccc}
\hline
$E_g/\varepsilon$ & $m/m_0$ & $\alpha\varepsilon$, full & $\alpha\varepsilon$, formula\\
\hline
0.200 & 0.0907 & 4.138 & 4.137\\
1.885 & 0.496 & 0.251 & 0.135\\
\hline
\end{tabular}
\end{center}

For the small gap the formula is off by 0.02 percent of the full value. For the large gap it is too small by 46 percent of the full value. The derivation of (\ref{alpha}) used nothing but the restriction to two edge states, so this failure is due to the remaining bands.

The mass shows their influence too. Treat the term $\hbar k\hat p/m_0$ of (\ref{shift}) as a perturbation on the complete set of edge states. Its second-order shift of the level $c$ is $(\hbar k/m_0)^2\sum_{n\ne c}|\langle c|\hat p|n\rangle|^2/(E_c-E_n)$. Adding $\hbar^2k^2/(2m_0)$ and equating the sum to $\hbar^2k^2/(2m)$ replaces (\ref{mass}) by
\begin{equation}
\frac1m=\frac1{m_0}+\frac{2}{m_0^2}\sum_{n\ne c}\frac{|\langle c|\hat p|n\rangle|^2}{E_c-E_n}.
\end{equation}
Here every band except $v$ lies above $c$ and contributes a term that is negative or zero. The state $c$ is even in $x$ and $\hat p$ is odd, so only the odd edge states couple; those above $c$ make the electron heavier. For the large gap, (\ref{mass}) with the $p$ and $E_g$ of the full solution gives $m=0.434\,m_0$, and the full mass is indeed larger, $0.496\,m_0$. Supplying the correct mass to (\ref{alpha}) does not repair $\alpha$. In this example the two-band mass gives $\alpha\varepsilon=(1-0.434)^2/1.885=0.170$ and the full mass gives $0.135$, both below the full value $0.251$.

\section*{Calculated quantities}
\begin{verbatim}
GaAs, rounded room-temperature inputs
mass ratio m/m0 (input) = 0.067
gap Eg (input) = 1.42 eV
1 - m/m0 = 0.933
(1 - m/m0)^2 = 0.8705
momentum element p = 1.2012e-24 kg m/s
2p^2/m0 = 19.77 eV
alpha from formula = 0.6130 1/eV
alpha from formula = 3.826e+18 1/J
alpha from diagonalization = 0.6130 1/eV
m/m0 from diagonalization = 0.06700
1/Eg, free term dropped = 0.7042 1/eV
alpha if Eg = 1.40 eV = 0.6218 1/eV
alpha if m/m0 = 0.063 = 0.6183 1/eV
parabolic energy gamma = 0.1 eV
  wavevector k = 4.1935e+08 1/m
  E, full two-band model = 0.09456 eV
  E, usual relation = 0.09452 eV
  E, second-order series = 0.09387 eV
  full minus usual = 0.040 meV
parabolic energy gamma = 0.3 eV
  wavevector k = 7.2633e+08 1/m
  E, full two-band model = 0.25960 eV
  E, usual relation = 0.25891 eV
  E, second-order series = 0.24483 eV
  full minus usual = 0.697 meV
third-order check at gamma = 0.002 eV:
  difference/predicted = 0.9937
Cosine lattice, energy unit hbar^2 (G/2)^2/m0
small gap: Eg = 0.1999 energy units
  m/m0, full solution = 0.09066
  m/m0, two-band from p and Eg = 0.09065
  alpha, full solution = 4.13789 per energy unit
  alpha, formula = 4.13705 per energy unit
  relative error of formula = 0.020 percent
large gap: Eg = 1.8849 energy units
  m/m0, full solution = 0.49585
  m/m0, two-band from p and Eg = 0.43374
  alpha, full solution = 0.25060 per energy unit
  alpha, formula = 0.13484 per energy unit
  relative error of formula = 46.192 percent
\end{verbatim}
